# Leading quantum correction to the thermal conductance of a harmonic interface: verification in Python

```python
"""Quantum correction to the thermal conductance of a harmonic interface.

Result under test:
    G(T)/G_cl = 1 - hbar^2 <w^2> / (12 kB^2 T^2) + O(T^-4),   G(T) < G_cl,
where G is the two-reservoir conductance, G_cl its classical limit, w the
angular frequency and <...> the average weighted by the transmission.
The remainder lies between 0 and hbar^4 <w^4> / (240 kB^4 T^4).

A side of the interface is a tuple (mass, spring, onsite spring).
The two sides are connected by one spring, called joint, per surface atom.
"""
import numpy as np
import sympy as sp
from scipy.constants import hbar, k as kB, atomic_mass
from scipy.optimize import brentq


def transmission(omega, left, right, joint):
    """Transmission of one chain channel, from matching waves at the joint."""
    phases = []
    for mass, spring, onsite in (left, right):
        cosine = 1 - (mass * omega**2 - onsite) / (2 * spring)
        phases.append(np.arccos(np.clip(cosine, -1, 1)))
    q, p = phases
    b = left[1] * (1 - np.exp(-1j * q))
    a = right[1] * (1 - np.exp(-1j * p))
    flux = 4 * left[1] * right[1] * np.sin(q) * np.sin(p)
    return flux / np.abs(a + b - a * b / joint)**2


def common_band(left, right):
    low = np.maximum(left[2] / left[0], right[2] / right[0])
    high = np.minimum((left[2] + 4 * left[1]) / left[0],
                      (right[2] + 4 * right[1]) / right[0])
    return np.sqrt(low), np.sqrt(high)


def band_quadrature(low, high, nodes):
    """Midpoint rule in an angle that removes square-root band edges."""
    angle = (np.arange(nodes) + 0.5) * np.pi / nodes
    omega = low + (high - low) * (1 - np.cos(angle)) / 2
    weight = (high - low) / 2 * np.sin(angle) * np.pi / nodes
    return omega, weight


def heat_kernel(x):
    return (x / 2 / np.sinh(x / 2))**2


def joined_chain(left, right, joint, n):
    """Mass-weighted dynamical matrix of n left and n right atoms, free ends."""
    mass = np.repeat([left[0], right[0]], n)
    force = np.diag(np.repeat([left[2], right[2]], n).astype(float))
    springs = np.r_[np.full(n - 1, left[1]), joint, np.full(n - 1, right[1])]
    for i, spring in enumerate(springs):
        force[i:i + 2, i:i + 2] += spring * np.array([[1, -1], [-1, 1]])
    return force / np.sqrt(np.outer(mass, mass))


# --- Kernel: derivative of the Bose energy, its series and its bounds -------
w, temp, x, y = sp.symbols("w T x y", positive=True)
bose_energy = w / (sp.exp(w / temp) - 1)
kernel = sp.simplify(sp.diff(bose_energy, temp).subs(w, x * temp))
series = sp.series(kernel, x, 0, 6).removeO()
assert sp.expand(series - (1 - x**2 / 12 + x**4 / 240)) == 0
grid = np.linspace(0.2, 60, 3000)
assert np.allclose(heat_kernel(grid),
                   sp.lambdify(x, kernel, "numpy")(grid), rtol=1e-9)
assert np.all(heat_kernel(grid) > 1 - grid**2 / 12)
assert np.all(heat_kernel(grid) < 1 - grid**2 / 12 + grid**4 / 240)
assert np.all(np.diff(heat_kernel(grid)) < 0)
sinh2 = sp.series(sp.sinh(y)**2, y, 0, 16).removeO()
lower = sp.expand((1 - y**2 / 3) * sinh2 - y**2)
upper = sp.expand((1 - y**2 / 3 + y**4 / 15) * sinh2 - y**2)
assert all(lower.coeff(y, n) == 0 for n in (2, 4))
assert all(lower.coeff(y, n) < 0 for n in range(6, 15, 2))
assert all(upper.coeff(y, n) == 0 for n in (2, 4, 6))
assert all(upper.coeff(y, n) > 0 for n in range(8, 15, 2))

# --- Transmission against Green functions of numerically decimated leads ----
test_left, test_right, test_joint = (1.0, 1.0, 0.3), (2.0, 1.0, 0.2), 0.7


def lead_self_energy(omega, side):
    mass, spring, onsite = side
    z = mass * omega**2 + 1e-7j
    surface = bulk = onsite + 2 * spring
    hop = -spring
    for _ in range(45):
        g = 1 / (z - bulk)
        surface = surface + hop * hop * g
        bulk = bulk + 2 * hop * hop * g
        hop = hop * hop * g
    return spring**2 / (z - surface)


green_error = 0.0
for omega in (0.65, 0.9, 1.15, 1.4):
    sigma = [lead_self_energy(omega, s) for s in (test_left, test_right)]
    diagonal = [s[0] * omega**2 - s[2] - s[1] - test_joint - e
                for s, e in zip((test_left, test_right), sigma)]
    green = np.linalg.inv(np.array([[diagonal[0], test_joint],
                                    [test_joint, diagonal[1]]]))
    caroli = 4 * sigma[0].imag * sigma[1].imag * abs(green[0, 1])**2
    matched = transmission(omega, test_left, test_right, test_joint)
    green_error = max(green_error, abs(caroli - matched))
assert green_error < 1e-4

# --- A three-dimensional slab decomposes into chains with onsite springs ----
side_n, layers = 3, 3
depth = 2 * layers
count = side_n**2 * depth
slab = np.zeros((count, count))


def site(i, j, layer):
    return ((i % side_n) * side_n + j % side_n) * depth + layer


for i in range(side_n):
    for j in range(side_n):
        for z in range(depth):
            own = test_left[1] if z < layers else 1.6
            bonds = [(site(i + 1, j, z), own), (site(i, j + 1, z), own)]
            if z < depth - 1:
                up = test_joint if z == layers - 1 else own
                bonds.append((site(i, j, z + 1), up))
            here = site(i, j, z)
            for there, spring in bonds:
                slab[here, here] += spring
                slab[there, there] += spring
                slab[here, there] -= spring
                slab[there, here] -= spring
slab_mass = np.tile(np.repeat([1.0, 2.0], layers), side_n**2)
slab_values = np.linalg.eigvalsh(slab / np.sqrt(np.outer(slab_mass, slab_mass)))
chain_values = []
for kx in 2 * np.pi * np.arange(side_n) / side_n:
    for ky in 2 * np.pi * np.arange(side_n) / side_n:
        lateral = 4 - 2 * np.cos(kx) - 2 * np.cos(ky)
        chain_values.extend(np.linalg.eigvalsh(joined_chain(
            (1.0, 1.0, lateral), (2.0, 1.6, 1.6 * lateral), test_joint, layers)))
assert np.allclose(slab_values, np.sort(chain_values), atol=1e-10)

# --- Heat flow from exact time evolution, without Landauer's formula --------
# Units here: hbar = kB = 1. The left half starts thermal; the response of the
# right-half energy to the left temperature is followed before echoes return.
atoms = 250
w2, modes = np.linalg.eigh(joined_chain(test_left, test_right, test_joint, atoms))
freq = np.sqrt(w2)
separate = joined_chain(test_left, test_right, 0.0, atoms)
left_w2, left_modes = np.linalg.eigh(separate[:atoms, :atoms])
left_freq = np.sqrt(left_w2)
right_matrix = separate[atoms:, atoms:]
overlap = modes[:atoms].T @ left_modes


def right_energy(time):
    """Right-half energy caused by unit energy in each initial left mode."""
    c, s = np.cos(freq * time), np.sin(freq * time)
    total = np.zeros(atoms)
    for q_factor, p_factor, scale in ((c, -freq * s, 1 / left_freq),
                                      (s / freq, c, np.ones(atoms))):
        q = modes[atoms:] @ (q_factor[:, None] * overlap) * scale
        p = modes[atoms:] @ (p_factor[:, None] * overlap) * scale
        total += 0.5 * (p**2).sum(0) + 0.5 * (q * (right_matrix @ q)).sum(0)
    return total


t_start, t_end, test_T = 100.0, 500.0, 5.0
mode_rate = (right_energy(t_end) - right_energy(t_start)) / (t_end - t_start)
dynamic_rate = mode_rate.sum()
dynamic_deficit = 1 - (mode_rate * heat_kernel(left_freq / test_T)).sum() / dynamic_rate
om, wt = band_quadrature(*common_band(test_left, test_right), 1000)
wt = wt * transmission(om, test_left, test_right, test_joint)
landauer_rate = wt.sum() / (2 * np.pi)
formula_deficit = (wt * om**2).sum() / wt.sum() / (12 * test_T**2)
dos_deficit = left_w2.mean() / (12 * test_T**2)
# Tolerances: finite observation time, and the neglected fourth-order term.
assert abs(dynamic_rate / landauer_rate - 1) < 0.01
assert abs(dynamic_deficit / formula_deficit - 1) < 0.02
assert abs(dynamic_deficit / dos_deficit - 1) > 0.2

# --- Worked example: gold film on a stiff light insulating oxide ------------
spacing = 0.26e-9
gold_mass, gold_spring = 197 * atomic_mass, 24.0
oxide_mass, oxide_spring = 20 * atomic_mass, 50.0
joint_spring = 15.0
gold, oxide = (gold_mass, gold_spring), (oxide_mass, oxide_spring)


def spectrum(left, right, joint, mesh, nodes):
    """Frequencies and weights; kB times the summed weights is G_cl."""
    k = (np.arange(mesh) + 0.5) * np.pi / mesh
    lateral = np.add.outer(2 - 2 * np.cos(k), 2 - 2 * np.cos(k)).ravel()[:, None]
    low, high = common_band((*left, left[1] * lateral), (*right, right[1] * lateral))
    is_open = (high > low)[:, 0]
    lateral, low, high = lateral[is_open], low[is_open], high[is_open]
    omega, weight = band_quadrature(low, high, nodes)
    through = transmission(omega, (*left, left[1] * lateral),
                           (*right, right[1] * lateral), joint)
    weight = weight * through * 3 / (2 * np.pi * spacing**2 * mesh**2)
    return omega.ravel(), weight.ravel()


def classical(spec):
    return kB * spec[1].sum()


def moment(spec, power):
    return (spec[1] * spec[0]**power).sum() / spec[1].sum()


def conductance(spec, T, step=0.1):
    """Heat flux between reservoirs at T +- step/2, divided by step."""
    omega, weight = spec
    hot = 1 / np.expm1(hbar * omega / (kB * (T + step / 2)))
    cold = 1 / np.expm1(hbar * omega / (kB * (T - step / 2)))
    return (weight * hbar * omega * (hot - cold)).sum() / step


coarse = spectrum(gold, oxide, joint_spring, 300, 50)
fine = spectrum(gold, oxide, joint_spring, 600, 100)
G_cl = classical(fine)
mean2, mean4 = moment(fine, 2), moment(fine, 4)


def deficit(T):
    return 1 - conductance(fine, T) / G_cl


def leading(T):
    return hbar**2 * mean2 / (12 * kB**2 * T**2)


def fourth(T):
    return hbar**4 * mean4 / (240 * kB**4 * T**4)


temperatures = (30, 77, 150, 300, 600)
for T in temperatures[:4]:
    assert 0 < leading(T) - deficit(T) < fourth(T)
values = [conductance(fine, T) for T in temperatures]
assert np.all(np.diff(values) > 0) and values[-1] < G_cl
remainder_power = np.log2((leading(600) - deficit(600)) / (leading(300) - deficit(300)))
assert abs(remainder_power + 4) < 0.05
shift_G = classical(coarse) / G_cl - 1
shift_mean2 = moment(coarse, 2) / mean2 - 1
assert abs(shift_G) < 0.005 and abs(shift_mean2) < 0.005
T_one = brentq(lambda T: deficit(T) - 0.01, 20, 2000)
T_ten = brentq(lambda T: deficit(T) - 0.10, 10, 2000)

# --- Sizes of what the model leaves out -------------------------------------
gold_lead = spectrum(gold, gold, gold_spring, 120, 40)
oxide_lead = spectrum(oxide, oxide, oxide_spring, 120, 40)
gold_lead_coarse = spectrum(gold, gold, gold_spring, 60, 20)
shift_lead = classical(gold_lead_coarse) / classical(gold_lead) - 1
assert abs(shift_lead) < 0.005
G_300 = conductance(fine, 300)
ceiling_deficit = 1 - conductance(gold_lead, 300) / classical(gold_lead)
G_int_cl = 1 / (1 / G_cl - 0.5 / classical(gold_lead) - 0.5 / classical(oxide_lead))
G_int_300 = 1 / (1 / G_300 - 0.5 / conductance(gold_lead, 300)
                 - 0.5 / conductance(oxide_lead, 300))

gruneisen, expansion = 3.0, 4.3e-5
softening = gruneisen * expansion * 300
soft_gold = (gold_mass, gold_spring * (1 - softening)**2)
soft_change = classical(spectrum(soft_gold, oxide, joint_spring, 600, 100)) / G_cl - 1

coupling, kappa_ph, kappa_el = 2.5e16, 2.5, 300.0
kappa = kappa_ph + kappa_el
R_ep = (kappa_el / kappa)**1.5 / np.sqrt(coupling * kappa_ph)
# Finite-volume two-temperature film: unit flux enters the phonons only.
cells, length = 400, 100e-9
dx = length / cells
system = np.zeros((2 * cells, 2 * cells))
for offset, conductivity in ((0, kappa_ph), (cells, kappa_el)):
    for i in range(cells - 1):
        a, b = offset + i, offset + i + 1
        system[a, a] += conductivity / dx
        system[b, b] += conductivity / dx
        system[a, b] -= conductivity / dx
        system[b, a] -= conductivity / dx
    system[offset + cells - 1, offset + cells - 1] += 2 * conductivity / dx
for i in range(cells):
    system[i, i] += coupling * dx
    system[i + cells, i + cells] += coupling * dx
    system[i, i + cells] -= coupling * dx
    system[i + cells, i] -= coupling * dx
source = np.zeros(2 * cells)
source[0] = 1.0
surface_rise = np.linalg.solve(system, source)[0] + dx / (2 * kappa_ph)
R_numeric = surface_rise - length / kappa
assert abs(R_numeric / R_ep - 1) < 0.01

# --- Output -----------------------------------------------------------------
MW = 1e-6
THz = 1e-12 / (2 * np.pi)
print("TESTS (chain units, hbar = kB = 1)")
print(f"largest transmission error vs Green functions: {green_error:.1e}")
print(f"classical rate, time evolution: {dynamic_rate:.5f}")
print(f"classical rate, Landauer: {landauer_rate:.5f}")
print(f"quantum deficit at T = {test_T:.0f}, time evolution: {dynamic_deficit:.5f}")
print(f"quantum deficit, transmission average: {formula_deficit:.5f}")
print(f"quantum deficit, left density-of-states average: {dos_deficit:.5f}")
print("EXAMPLE INPUTS")
print(f"lattice spacing: {spacing * 1e9:.2f} nm")
print(f"masses gold, oxide: {gold_mass / atomic_mass:.0f}, {oxide_mass / atomic_mass:.0f} u")
print(f"springs gold, oxide, joint: {gold_spring:.0f}, {oxide_spring:.0f}, {joint_spring:.0f} N/m")
print(f"band edge of gold model: {np.sqrt(12 * gold_spring / gold_mass) * THz:.2f} THz")
print(f"band edge of oxide model: {np.sqrt(12 * oxide_spring / oxide_mass) * THz:.2f} THz")
print("EXAMPLE RESULTS")
print(f"classical conductance G_cl: {G_cl * MW:.2f} MW/(m2 K)")
print(f"rms frequency over transmission: {np.sqrt(mean2) * THz:.3f} THz")
print(f"fourth root of <w^4>, as frequency: {mean4**0.25 * THz:.3f} THz")
print(f"rms frequency over gold bulk modes: {np.sqrt(6 * gold_spring / gold_mass) * THz:.3f} THz")
print(f"upper edge of transmission spectrum: {fine[0].max() * THz:.3f} THz")
print(f"hbar*w_rms/kB: {hbar * np.sqrt(mean2) / kB:.2f} K")
print(f"series converges above: {hbar * fine[0].max() / (2 * np.pi * kB):.1f} K")
print(f"mesh shift of G_cl: {100 * shift_G:.4f} %")
print(f"mesh shift of <w^2>: {100 * shift_mean2:.4f} %")
print("T (K) | G (MW/(m2 K)) | deficit % | leading % | two terms %")
for T, G in zip(temperatures, values):
    print(f"{T:4d} | {G * MW:.3f} | {100 * deficit(T):.4f} | {100 * leading(T):.4f}"
          f" | {100 * (leading(T) - fourth(T)):.4f}")
print(f"power of T in the remainder, 300 to 600 K: {remainder_power:.3f}")
print(f"temperature of 1 % deficit: {T_one:.1f} K")
print(f"temperature of 10 % deficit: {T_ten:.1f} K")
print("NEGLECTED EFFECTS AT 300 K (rough inputs)")
print(f"Grueneisen number: {gruneisen:.0f}; volume expansion: {expansion:.1e} 1/K")
print(f"gold frequency softening: {100 * softening:.1f} %")
print(f"resulting change of G_cl: {100 * soft_change:.2f} %")
print(f"electron-phonon coupling: {coupling:.1e} W/(m3 K)")
print(f"gold phonon, electron conductivity: {kappa_ph:.1f}, {kappa_el:.0f} W/(m K)")
print(f"electron-phonon conductance, formula: {MW / R_ep:.1f} MW/(m2 K)")
print(f"electron-phonon conductance, finite volume: {MW / R_numeric:.1f} MW/(m2 K)")
print(f"G in series with it: {MW / (1 / G_300 + R_ep):.2f} MW/(m2 K)")
print(f"uninterrupted gold crystal, classical conductance: {classical(gold_lead) * MW:.1f} MW/(m2 K)")
print(f"mesh shift of gold crystal conductance: {100 * shift_lead:.4f} %")
print(f"quantum deficit of uninterrupted gold crystal: {100 * ceiling_deficit:.3f} %")
print(f"classical G, lead resistances subtracted: {G_int_cl * MW:.2f} MW/(m2 K)")
print(f"its quantum deficit: {100 * (1 - G_int_300 / G_int_cl):.4f} %")
print("success")
```

Printed output:

```
TESTS (chain units, hbar = kB = 1)
largest transmission error vs Green functions: 9.7e-08
classical rate, time evolution: 0.10667
classical rate, Landauer: 0.10666
quantum deficit at T = 5, time evolution: 0.00332
quantum deficit, transmission average: 0.00333
quantum deficit, left density-of-states average: 0.00764
EXAMPLE INPUTS
lattice spacing: 0.26 nm
masses gold, oxide: 197, 20 u
springs gold, oxide, joint: 24, 50, 15 N/m
band edge of gold model: 4.72 THz
band edge of oxide model: 21.39 THz
EXAMPLE RESULTS
classical conductance G_cl: 3.89 MW/(m2 K)
rms frequency over transmission: 1.972 THz
fourth root of <w^4>, as frequency: 2.082 THz
rms frequency over gold bulk modes: 3.339 THz
upper edge of transmission spectrum: 2.795 THz
hbar*w_rms/kB: 94.66 K
series converges above: 21.4 K
mesh shift of G_cl: -0.0002 %
mesh shift of <w^2>: 0.0002 %
T (K) | G (MW/(m2 K)) | deficit % | leading % | two terms %
  30 | 1.941 | 50.1173 | 82.9617 | 31.6764
  77 | 3.443 | 11.5026 | 12.5933 | 11.4116
 150 | 3.764 | 3.2382 | 3.3185 | 3.2364
 300 | 3.858 | 0.8245 | 0.8296 | 0.8245
 600 | 3.882 | 0.2071 | 0.2074 | 0.2071
power of T in the remainder, 300 to 600 K: -3.994
temperature of 1 % deficit: 272.2 K
temperature of 10 % deficit: 83.1 K
NEGLECTED EFFECTS AT 300 K (rough inputs)
Grueneisen number: 3; volume expansion: 4.3e-05 1/K
gold frequency softening: 3.9 %
resulting change of G_cl: -7.53 %
electron-phonon coupling: 2.5e+16 W/(m3 K)
gold phonon, electron conductivity: 2.5, 300 W/(m K)
electron-phonon conductance, formula: 253.1 MW/(m2 K)
electron-phonon conductance, finite volume: 253.1 MW/(m2 K)
G in series with it: 3.80 MW/(m2 K)
uninterrupted gold crystal, classical conductance: 742.8 MW/(m2 K)
mesh shift of gold crystal conductance: 0.0771 %
quantum deficit of uninterrupted gold crystal: 2.104 %
classical G, lead resistances subtracted: 3.90 MW/(m2 K)
its quantum deficit: 0.7934 %
success
```
